# Why a closed ternary couple cannot have a one-sided diffusion path

Suppose a calculation for a coating on an alloy returns a diffusion path that bulges to one side of the straight line between the two starting compositions. The decision is whether to pass this path on to a prediction of phases and coating life, or to stop and look for missing material. For a closed couple made from two homogeneous alloys the answer is to stop, whatever diffusivities were used. The sections below take the contributions to the balance one at a time and compare their sizes.

## The balance alone

Let \(N=(N_1,N_2,N_3)\) be the atomic fractions at depth \(x\), and \(c(x)>0\) the number of atoms per volume. The left alloy has composition \(N_L\), the right alloy \(N_R\neq N_L\). The path is the set of points \(N(x)\) in the composition triangle, with \(x\) as parameter.

Assume that every atom present came from one of the two alloys and that none has been lost. If \(n_L\) and \(n_R\) atoms per area came from the left and the right, the inventory of the three elements is

\[
\int c\,N\,dx=n_LN_L+n_RN_R .
\]

The integral covers the specimen, or the part between two planes that diffusion has not yet reached. These are three equations containing two source amounts. Eliminating the amounts leaves one condition on the path. To find it, define

\[
a=N_L\times N_R,\qquad a\cdot N=\det(N_L,N_R,N).
\]

A cross product is perpendicular to both its factors, so \(a\cdot N_L=a\cdot N_R=0\). Multiplying the inventory by \(a\) gives

\[
\int c\,(a\cdot N)\,dx=n_L\,a\cdot N_L+n_R\,a\cdot N_R=0 .
\]

In the composition triangle \(a\cdot N\) vanishes on the line through \(N_L\) and \(N_R\), and has opposite signs on its two sides. Since \(c\) is positive, the integral can vanish in two ways: \(a\cdot N\) is zero throughout, or it takes both signs. The path therefore follows the line or has points on both sides of it.

No diffusion law was used, and neither constant molar volume nor local equilibrium was assumed. The line joins the *initial* compositions, even if the ends have since changed. The balance does not fix the number of crossings, because a function with zero integral may change sign more than once.

## The contribution of diffusion

The balance says that the contributions from the two sides of the line must cancel, but not how large they are. For that a diffusion law is needed. Take constant molar volume and a constant interdiffusion matrix \(D\) for the independent components \(n=(N_{\rm Al},N_{\rm Cr})\), with nickel as the remainder:

\[
\frac{\partial n}{\partial t}=D\,\frac{\partial^2 n}{\partial x^2}.
\]

Let the eigenvalues be \(\lambda_1>\lambda_2>0\), and define

\[
P_1=\frac{D-\lambda_2 I}{\lambda_1-\lambda_2},\qquad
P_2=\frac{\lambda_1 I-D}{\lambda_1-\lambda_2},\qquad P_1+P_2=I .
\]

A \(2\times2\) matrix satisfies its own characteristic equation, \((D-\lambda_1I)(D-\lambda_2I)=0\), so \(DP_k=\lambda_kP_k\). Each part \(P_kn\) thus obeys a scalar diffusion equation with diffusivity \(\lambda_k\). The function \(\operatorname{erf}(w)\) with \(w=x/2\sqrt{\lambda_kt}\) solves that equation, since both sides equal \(-(w/t)\,e^{-w^2}/\sqrt\pi\). With \(\Delta N=n_R-n_L\) (here the two-component end compositions) and their mean \(\bar n\), the solution that starts as a step at \(x=0\) is

\[
n=\bar n+\frac12\sum_{k=1}^{2}P_k\,\Delta N\,\operatorname{erf}\frac{x}{2\sqrt{\lambda_kt}} .
\]

Measure the distance from the line by \(\delta\), the chromium excess over the line at equal aluminium content. It is \(a\cdot N\) times a constant, and its gradient in the (Al, Cr) plane is called \(g\). Both ends lie on the line, so \(g\cdot\Delta N=0\). Hence

\[
g\cdot P_1\Delta N=\frac{g\cdot D\Delta N}{\lambda_1-\lambda_2}=-\,g\cdot P_2\Delta N ,
\]

and, because \(\bar n\) is also on the line,

\[
\delta=\frac{g\cdot D\Delta N}{2(\lambda_1-\lambda_2)}
\left[\operatorname{erf}\frac{x}{2\sqrt{\lambda_1t}}-\operatorname{erf}\frac{x}{2\sqrt{\lambda_2t}}\right].
\]

The bracket is odd in \(x\) and negative for all \(x>0\), so this model has one crossing, at the mean composition. If \(\Delta N\) is an eigenvector of \(D\), then \(g\cdot D\Delta N\) is proportional to \(g\cdot\Delta N=0\) and the path is straight.

The extrema follow from equal slopes of the two error functions:

\[
\frac{e^{-x^2/4\lambda_1t}}{\sqrt{\lambda_1}}=\frac{e^{-x^2/4\lambda_2t}}{\sqrt{\lambda_2}}
\;\Rightarrow\;
x^2=\frac{2t\,\lambda_1\lambda_2\ln(\lambda_1/\lambda_2)}{\lambda_1-\lambda_2}.
\]

For the area of a lobe, integration by parts gives \(\int_0^\infty\operatorname{erfc}u\,du=1/\sqrt\pi\). The bracket, written with \(\operatorname{erf}=1-\operatorname{erfc}\), then integrates over \(x>0\) to \(2\sqrt t(\sqrt{\lambda_2}-\sqrt{\lambda_1})/\sqrt\pi\). Since \(\lambda_1-\lambda_2=(\sqrt{\lambda_1}-\sqrt{\lambda_2})(\sqrt{\lambda_1}+\sqrt{\lambda_2})\),

\[
A=\left|\int_0^\infty\delta\,dx\right|=\frac{|g\cdot D\Delta N|\sqrt t}{\sqrt\pi\,(\sqrt{\lambda_1}+\sqrt{\lambda_2})}.
\]

**Numbers.** Take a Ni-Cr-Al coating with 8 at.% Al and 10 at.% Cr on an alloy with 2 at.% Al and 12 at.% Cr, annealed for 100 h. The diffusivities are rough values for about 1400 K, in units of \(10^{-10}\) cm²/s:

\[
D=\begin{pmatrix}1.6&0.6\\0.7&0.9\end{pmatrix},\qquad \lambda_1=1.987,\quad\lambda_2=0.513 .
\]

The unit of diffusivity corresponds to a length of 60 µm. Along the line, chromium rises by 2 while aluminium falls by 6, so

\[
\delta=N_{\rm Cr}-10+\tfrac13(N_{\rm Al}-8),\qquad g=(\tfrac13,1).
\]

With \(\Delta N=(-6,2)\), \(D\Delta N=(-8.4,-2.4)\) and \(g\cdot D\Delta N=-2.8-2.4=-5.2\). The four matrix elements contribute

- AlAl: \(\tfrac13(1.6)(-6)=-3.2\)
- AlCr: \(\tfrac13(0.6)(2)=+0.4\)
- CrAl: \((0.7)(-6)=-4.2\)
- CrCr: \((0.9)(2)=+1.8\)

With nickel as the remainder, the largest is the transport of chromium driven by the aluminium gradient. Another choice of remainder divides the same sum differently. The lobe area is

\[
A=\frac{5.2\times60}{1.772\,(1.410+0.716)}\approx82.8\ \text{at.% µm}.
\]

This equals 0.83 µm of pure chromium at the atomic volume of the alloy. Chromium is below the line on the aluminium-rich side and above it on the other, by at most 0.56 at.%, at 82 µm from the original interface. Integrating the conservation laws numerically as a boundary-value problem, without the error-function solution, gives the same 82.80 at.% µm.

A deviation this small is easily masked. An error of 0.6 at.% Cr that affects the diffusion zone but not the ends would be enough to hide one lobe.

## The contribution of variable diffusivity and volume

Now let the whole matrix \(D\) grow as \(\exp[0.08(N_{\rm Al}-5)]\), and let the molar volume rise by 0.15% per at.% Al and 0.09% per at.% Cr. Matter then also moves with the molar-average velocity \(u\), and the conservation laws read

\[
\frac{\partial(cN_i)}{\partial t}+\frac{\partial}{\partial x}\left(cN_iu+j_i\right)=0,\qquad
j_i=-c\sum_kD_{ik}\frac{\partial N_k}{\partial x},
\]

where \(i,k\) run over Al and Cr, and the three \(j_i\) sum to zero. The numerical solution has extrema of \(-0.511\) and \(+0.605\) at.%, against \(\mp0.557\) before: the two effects together change the amplitudes by 8 to 9%. The crossing moves from (5, 11) to (5.2, 10.9) at.% (Al, Cr).

The solution was not told to satisfy the balance, so it can test it. With \(c\) measured relative to its value at the mean composition, \(\int c\,\delta\,dx\) is \(6\times10^{-7}\) at.% µm, which is zero to numerical accuracy. Without the weight the integral is \(-0.35\) at.% µm, about 0.4% of a lobe. The sign can be traced. The aluminium-rich side has the larger volume per atom, so when depth is used in place of the number of atoms its negative lobe counts for too much and the positive lobe on the aluminium-poor side counts for too little; the two shares are of similar size. For this couple the weight matters for an accurate balance but not for the existence of the crossing.

## The contribution of a phase boundary

At an interface between two phases the composition jumps, and the crossing can be hidden in the jump. Consider phases \(\alpha\) (left) and \(\beta\) (right) of equal, constant molar volume, each with a single scalar diffusivity. Let \(N_\alpha\) and \(N_\beta\) be the interface compositions, and let the front be at \(x=k\sqrt t\). With \(\eta=x/\sqrt t\), the profiles are

\[
N=N_L+(N_\alpha-N_L)f_\alpha,\quad f_\alpha=\frac{\operatorname{erfc}(-\eta/2\sqrt{D_\alpha})}{\operatorname{erfc}(-k/2\sqrt{D_\alpha})}\quad(\eta<k),
\]

\[
N=N_R+(N_\beta-N_R)f_\beta,\quad f_\beta=\frac{\operatorname{erfc}(\eta/2\sqrt{D_\beta})}{\operatorname{erfc}(k/2\sqrt{D_\beta})}\quad(\eta>k).
\]

Each branch is a straight segment in the triangle. Because \(\delta\) is linear and vanishes at the ends, \(\delta=\delta_\alpha f_\alpha\) on the left and \(\delta_\beta f_\beta\) on the right, where \(\delta_\alpha,\delta_\beta\) are the interface values. Both \(f\) are positive, so the balance

\[
\delta_\alpha\int_{-\infty}^{k}f_\alpha\,d\eta+\delta_\beta\int_k^\infty f_\beta\,d\eta=0
\]

requires \(\delta_\alpha\) and \(\delta_\beta\) to have opposite signs, or both to vanish.

The pair of interface compositions is not free. The front advances at speed \(k/2\sqrt t\), and the atoms it needs are the difference between the arriving and departing fluxes. After multiplication by \(\sqrt t\),

\[
(N_\alpha-N_\beta)\frac k2=-D_\alpha\frac{dN}{d\eta}\Big|_\alpha+D_\beta\frac{dN}{d\eta}\Big|_\beta .
\]

Two independent components give two equations, which fix \(k\) and the position \(\tau\) along the family of tie-lines.

**Numbers, in reduced units.** Let the ends be (5, 5) and (70, 20) at.% of components A and B, with \(D_\alpha=1\), \(D_\beta=0.5\), and tie-lines from \((15,\,5+20\tau)\) to \((50,\,2+30\tau)\). The flux balances select \(\tau=0.291\) and \(k=-0.087\). The interface compositions are (15, 10.8) and (50, 10.7), and the B excess over the line is \(+3.5\) at.% in \(\alpha\) and \(-4.6\) at.% in \(\beta\). The areas are \(+3.859\) and \(-3.859\). Each branch touches the line only at its outer end, the initial alloy composition. A plot of one phase alone would look like a violation.

## The contribution of a third material

An interlayer placed between the alloys is a third source. If it supplies \(n_M\) atoms per area of composition \(N_M\), the projected inventory becomes \(n_M\,a\cdot N_M\). At constant molar volume and for a layer of width \(w\),

\[
\int\delta\,dx=w\,\delta_M .
\]

The crossing is then no longer compulsory. For a layer with 5 at.% Al and 30 at.% Cr, \(\delta_M=30-10+\tfrac13(5-8)=19\) at.%. Keep \(D\), the end alloys and the 100 h fixed, and replace the single initial step by steps at \(\pm w/2\). With the same \(D\) everywhere, the layer supplies material but does not slow diffusion, so it does not represent a working diffusion barrier. The path becomes one-sided when \(w\) exceeds about 25 µm, as judged over \(|x|\le8\sqrt{\lambda_1t}\). A layer of 28 µm gives an integral of 532 at.% µm, equal to \(28.0\times19\).

At 0.9 of the threshold width the path still has points on both sides, although the integral is more than five times a lobe area. The negative deviation is then only about 0.02 at.%, far below the 0.56 at.% of the closed couple; thinner layers leave a larger one. A crossing is therefore no proof that the couple is closed; the weighted integral is the sharper check. The solution depends on \(x/\sqrt t\) and \(w/\sqrt t\), so the threshold grows as \(\sqrt t\), and a path that is one-sided early can become two-sided later. The width itself is only an estimate, since a constant \(D\) is doubtful over chromium steps of 18 and 20 at.%.

## The contribution of an oxidising surface

Oxidation opens the specimen to gas, but this need not spoil the balance. Take a binary Ni-Al alloy with aluminium fraction \(x_0\), and let oxygen gas be the second end member. In the order (Al, Ni, O),

\[
a=(x_0,1-x_0,0)\times(0,0,1)=(1-x_0,\,-x_0,\,0).
\]

Oxygen contributes nothing to \(a\cdot N\), so any amount may enter. In the alloy, with local aluminium fraction \(X\), \(a\cdot N=(1-x_0)X-x_0(1-X)=X-x_0\), which is negative where aluminium is depleted. In an alumina scale it is positive. The path from alloy to gas has points on both sides provided the scale is counted.

To size this, take 3 µm of alumina after 100 h, \(x_0=0.08\), and rough molar volumes of 7 cm³/mol for the alloy and 26 cm³/mol for Al₂O₃, which holds two Al. The aluminium removed, expressed as alloy thickness, is

\[
r=3\times\frac{7}{26/2}\approx1.6\ \text{µm}.
\]

If aluminium alone leaves and the scale grows parabolically, the metal surface recedes by \(r\propto\sqrt t\), at the rate \(r/2t\). The receding surface already contains the fraction \(X_s\); diffusion must bring the rest:

\[
D_{\rm Al}\frac{dX}{dx}\Big|_{r}=(1-X_s)\frac{r}{2t},\qquad
X=x_0-(x_0-X_s)\frac{\operatorname{erfc}(x/2\sqrt{D_{\rm Al}t})}{\operatorname{erfc}(z)},\quad z=\frac{r}{2\sqrt{D_{\rm Al}t}} .
\]

Inserting the slope and multiplying by \(t\) gives

\[
(x_0-X_s)\,T=(1-X_s)\frac r2,\qquad T=\sqrt{\frac{D_{\rm Al}t}{\pi}}\;\frac{e^{-z^2}}{\operatorname{erfc}z},
\qquad X_s=\frac{Tx_0-r/2}{T-r/2}.
\]

With \(D_{\rm Al}=1.6\times10^{-10}\) cm²/s, the surface holds 6.3 at.% Al. The scale contributes \((1-x_0)r=+1.486\) µm to the balance, and integration over the depleted alloy gives \(-1.486\) µm.

If the scale is left out, the balance fails. Suppose the coating of the main example loses the same 1.6 µm of aluminium. Pure aluminium has \(\delta=-10+\tfrac13(100-8)=20.7\) at.%, so the integral over the remaining metal shifts by \(-1.615\times20.7\approx-33\) at.% µm, or 40% of one lobe. In this example an uncounted scale outweighs the neglect of molar volume by about two orders of magnitude.

## Beside a real coating

The main example used formulas for infinitely thick ends. For a coating of 600 µm this is safe: the faster error-function tail has fallen to \(5\times10^{-7}\) at the outer surface. Real overlay coatings are often much thinner, for example 100 µm. That is less than the diffusion reach \(2\sqrt{\lambda_1t}\approx170\) µm and little more than the distance of the extremum, so the values 0.56 at.% and 82.8 at.% µm cannot be carried over. Such coatings also often hold more aluminium and a second phase. Binary Ni-Al with 8 at.% Al is too lean to be expected to form a pure external alumina scale at this temperature, so that example illustrates the bookkeeping and does not describe the real alloy, which tends to form nickel oxide and oxidise internally; the balance then requires every oxide to be counted, inside the metal and on it.

These departures change the shape of the path, but not the balance, as long as all material is included. When a couple shows a one-sided path, the candidates to examine include an initial interlayer, a jump read as the end of the path, and an error in the calculation or measurement. For a single alloy exposed to gas, an uncounted scale has the same effect. In a couple, a loss at the outer surface, by oxidation or evaporation, can upset the balance and still leave a crossing, because the lobe beyond the original interface is little affected when the coating is thick compared with the diffusion reach, and can shrink without vanishing when the coating is thin. The integral is then the check to use. The printed values are collected in the numerical output below.

## Computed values

```
Anneal time: 100 h; length sqrt(D_unit t): 60.0 um
D (AlAl, AlCr, CrAl, CrCr): [1.6 0.6 0.7 0.9] x 1e-10 cm2/s
Left end Al, Cr: [ 8. 10.] at.%; right end: [ 2. 12.] at.%
Eigenvalues of D: 1.987, 0.513 x 1e-10 cm2/s
g (Al, Cr): 0.3333, 1.0000
g.D.(N_R-N_L): -5.200 at.% x 1e-10 cm2/s
CONSTANT D
Deviation min, max: -0.557, 0.557 at.%
Extrema at x = -/+ 82.1 um
Lobe area, formula: 82.80 at.% um; numerical: 82.80
Lobe as pure Cr at alloy atomic volume: 0.828 um
Crossing composition Al, Cr: [ 5. 11.] at.%
Eigenvector couple, largest deviation: 4.4e-15 at.%
VARIABLE D AND MOLAR VOLUME
d ln D/d(at.% Al): 0.08; d ln V/d(at.%) Al, Cr: [0.0015 0.0009]
Deviation min, max: -0.511, 0.605 at.%
Crossing Al, Cr: 5.22, 10.93 at.%
Crossing position: -3.49 um
Integral weighted by atom density: 5.9e-07 at.% um
Integral without the weight: -0.348 at.% um
INTERLAYER
Layer Al, Cr: [ 5. 30.] at.%; its deviation: 19.00 at.%
Width above which path is one-sided: 25.4 um
Test width: 28.0 um; integral: 531.6 at.% um
TWO-PHASE MODEL (reduced units, components A and B)
Ends A, B: [5. 5.], [70. 20.] at.%; D: 1.0, 0.5
Tie-lines: alpha (15, 5+20 tau), beta (50, 2+30 tau) at.%
Selected tau: 0.2912; front coordinate x/sqrt(t): -0.0866
Interface B in alpha, beta: 10.82, 10.74 at.%
Interface deviation alpha, beta: 3.516, -4.649 at.%
Areas alpha, beta: 3.8591, -3.8591 at.% (reduced length)
ALUMINA SCALE ON Ni-Al
Scale: 3.0 um; bulk Al: 8.0 at.%
Molar volumes alloy, Al2O3: 7.0, 26.0 cm3/mol
Al removed, as alloy thickness: 1.615 um
Al at alloy surface: 6.25 at.%
Line functional, scale and alloy: 1.4862, -1.4862 um
NEGLECTED EFFECTS IN THE MAIN EXAMPLE
Coating thickness: 600 um; erfc signal at end: 5.3e-07
Integral shift if this scale is not counted: -33.4 at.% um
Shift relative to one lobe: 40 %
```
